# Long-Time Singlet Probability of a Spin Pair in Random Hyperfine Fields

A pair of electron spins, born as a singlet with no applied magnetic field, has a singlet probability of 0.25 after 60 ns, 0.30 after 100 ns and 0.33 after 200 ns, where it stays. With 5 mT applied, the same pair settles near 0.50. These are ensemble averages for random hyperfine fields of width 0.20 mT on one spin and 0.15 mT on the other. The late values are close to 1/3 and 1/2, and neither depends on the widths. The value 1/4, which equal sharing among the four spin states would give, is approached at zero field and then left again.

## Model and conventions

Spin $a=1,2$ feels the static field $\mathbf b_a=B\hat{\mathbf z}+\mathbf h_a$, where $B$ is applied and $\mathbf h_a$ is the hyperfine field. The Hamiltonian is

$$H=\tfrac12\hbar\gamma\,(\mathbf b_1\cdot\boldsymbol\sigma_1+\mathbf b_2\cdot\boldsymbol\sigma_2),\qquad \gamma=\frac{g\mu_B}{\hbar}=0.17609\ \text{rad/(ns mT)},$$

with Pauli matrices $\boldsymbol\sigma_a$ and $g$ taken as positive. The assumptions are:

- $\mathbf h_1$ and $\mathbf h_2$ are frozen, classical and statistically independent.
- Each is isotropically distributed, with a continuous density and non-zero width.
- The spins do not interact, relax or react.

"Long time" therefore means later than hyperfine dephasing but earlier than relaxation, reaction and appreciable nuclear motion.

## From the singlet to two rotations

The operator $\boldsymbol\sigma_1\cdot\boldsymbol\sigma_2$ equals $-3$ in the singlet and $+1$ in each triplet state. The singlet projector is therefore

$$P_S=\tfrac14(1-\boldsymbol\sigma_1\cdot\boldsymbol\sigma_2).$$

The singlet has zero total spin, so $\sigma_{2j}|S\rangle=-\sigma_{1j}|S\rangle$. Hence

$$\langle\sigma_{1i}\sigma_{2j}\rangle_S=-\langle\sigma_{1i}\sigma_{1j}\rangle_S=-\delta_{ij}-i\sum_k\epsilon_{ijk}\langle\sigma_{1k}\rangle_S=-\delta_{ij},$$

because a rotationally invariant state has no mean spin vector.

In the Heisenberg picture, $\dot\sigma_i=(i/\hbar)[H,\sigma_i]$ gives $\dot{\boldsymbol\sigma}_a=\gamma\,\mathbf b_a\times\boldsymbol\sigma_a$. This is a rotation, $\sigma_{ai}(t)=\sum_jR_{a,ij}(t)\sigma_{aj}$. Inserting it in $P_S$ and using the initial correlations,

$$p_S(t)=\frac14\Big[1-\sum_{ijk}R_{1,ij}R_{2,ik}(-\delta_{jk})\Big]=\frac14+\frac14\sum_{ij}R_{1,ij}R_{2,ij}.$$

The minus sign of the projector cancels that of the singlet correlation. At $t=0$ both rotations are the unit matrix, the sum is 3 and $p_S=1$.

## What survives at long times

Let $\mathbf n_a=\mathbf b_a/|\mathbf b_a|$ and $\omega_a=\gamma|\mathbf b_a|$. A rotation about $\mathbf n$ is

$$R=\mathbf n\mathbf n^T+\cos\omega t\,(1-\mathbf n\mathbf n^T)+\sin\omega t\,K,\qquad K\mathbf v=\mathbf n\times\mathbf v.$$

The first term is the spin component along the local field, which is conserved. The others precess.

For one pair, multiply the two rotations and average over time. Products of a static and a precessing term average to zero. Products of two precessing terms oscillate at $\omega_1\pm\omega_2$ and average to zero if $\omega_1\neq\omega_2$. There remains

$$\overline{p_S}=\frac14+\frac14\sum_{ij}n_{1i}n_{1j}n_{2i}n_{2j}=\frac14+\frac14(\mathbf n_1\cdot\mathbf n_2)^2.$$

This was tested at $B=0$ by diagonalizing the four-level Hamiltonian for 20,000 random pairs. If $w_k$ is the singlet weight of eigenstate $k$, the time average for non-degenerate levels is $\sum_kw_k^2$. It agreed with the geometric formula to within $10^{-7}$ for every pair.

An ensemble needs no time average. Independence of the fields lets the mean of the product factor:

$$\langle p_S(t)\rangle=\frac14+\frac14\sum_{ij}\langle R_{1,ij}(t)\rangle\langle R_{2,ij}(t)\rangle.$$

Since $|\mathbf b_a|$ has a continuous distribution, the averages of $\cos\omega_at$ and $\sin\omega_at$, with their direction-dependent factors, vanish as $t\to\infty$. Thus $\langle R_a\rangle\to\langle\mathbf n_a\mathbf n_a^T\rangle$.

**Zero field.** Isotropy makes $\langle n_in_j\rangle$ proportional to $\delta_{ij}$, and its trace is $\langle\mathbf n^2\rangle=1$. So $\langle n_in_j\rangle=\delta_{ij}/3$, and

$$p_S(\infty)=\frac14+\frac14\sum_{ij}\frac{\delta_{ij}}3\frac{\delta_{ij}}3=\frac14+\frac14\cdot\frac39=\frac13.$$

The excess $1/12$ over equal sharing is the memory kept by the two conserved components.

**High field.** When $B$ far exceeds both widths, $\mathbf n_1$ and $\mathbf n_2$ tend to $\hat{\mathbf z}$. Only the $zz$ element survives, and it equals 1:

$$p_S(\infty)=\frac14+\frac14=\frac12.$$

In terms of levels, the applied field separates $T_+$ and $T_-$ from the singlet. The difference of the hyperfine fields along $z$ then mixes $S$ with $T_0$ alone, and each is occupied half of the time.

## Where independence and two-sidedness matter

Suppose spin 2 has no hyperfine field. At $B=0$ it does not precess, so $R_2=1$ and the sum becomes $\mathrm{Tr}\langle R_1\rangle\to1$. This gives $p_S=1/2$. At high field the static $zz$ term contributes 1 and the transverse part dephases through $h_{1z}$, again giving $1/2$. At 600 ns the sampled values are 0.501 at zero field and 0.495 at 5 mT. The two limits no longer differ, but the values between them do. In a weak applied field the bare spin precesses about $z$ without dephasing, and at late times $p_S=\frac14+\frac14[c_1+(1-c_1)\cos\gamma Bt]$, where $c_1=\langle n_{1z}^2\rangle$. For $B$ far below the width of spin 1, $c_1\simeq1/3$ and $p_S$ oscillates about 1/3, between 1/6 and 1/2.

If both spins feel the same field, then $R_1=R_2$ and the sum is $\mathrm{Tr}(R_1R_1^T)=3$. The pair stays singlet, and the sampled value at 600 ns is 1.000.

## Arbitrary applied field

For hyperfine fields that are isotropic about zero, the total field is axially symmetric about $z$. Put $c_a=\langle n_{az}^2\rangle$. Then $\langle\mathbf n_a\mathbf n_a^T\rangle$ is diagonal with elements $(1-c_a)/2$, $(1-c_a)/2$, $c_a$, and

$$p_S(\infty)=\frac14+\frac14\Big[c_1c_2+\frac{(1-c_1)(1-c_2)}2\Big].$$

Write $c_a=\frac13+d_a$. The two terms in the bracket are

$$c_1c_2=\frac19+\frac{d_1+d_2}3+d_1d_2,\qquad \frac{(\frac23-d_1)(\frac23-d_2)}2=\frac29-\frac{d_1+d_2}3+\frac{d_1d_2}2.$$

The linear terms cancel, leaving

$$p_S(\infty)=\frac13+\frac38\Big(c_1-\frac13\Big)\Big(c_2-\frac13\Big).$$

Now let $\mathbf h_a$ be Gaussian with standard deviation $\sigma_a$ per Cartesian component. Drop the spin index, measure fields in units of $\sigma$, and put $\mathbf u=\mathbf b/\sigma$, $\beta=B/\sigma$. From $1/u^2=\frac12\int_0^\infty e^{-su^2/2}ds$,

$$\Big\langle\frac{u_x^2}{u^2}\Big\rangle=\frac12\int_0^\infty\langle u_x^2e^{-su^2/2}\rangle\,ds.$$

The $x$ average gives $(1+s)^{-3/2}$ and the $y$ average $(1+s)^{-1/2}$. The $z$ average, with mean $\beta$, gives $(1+s)^{-1/2}\exp[-\beta^2s/(2+2s)]$. Substitute $v=(1+s)^{-1/2}$, so that $s/(1+s)=1-v^2$ and $ds=-2v^{-3}dv$. The $x$ and $y$ directions contribute equally, hence

$$1-c=2\int_0^1v^2e^{-\beta^2(1-v^2)/2}\,dv.$$

Since $v\,e^{\beta^2v^2/2}$ is the derivative of $e^{\beta^2v^2/2}/\beta^2$, integration by parts gives

$$1-c=\frac2{\beta^2}\Big[1-e^{-\beta^2/2}\int_0^1e^{\beta^2v^2/2}dv\Big]=\frac2{\beta^2}\Big[1-\frac{\sqrt2}\beta D\Big(\frac\beta{\sqrt2}\Big)\Big],$$

where $D(x)=e^{-x^2}\int_0^xe^{y^2}dy$ is Dawson's function. Direct integration over the Gaussian density at $\beta=0$, 0.3, 1, 2.5 and 5 agreed with this to within $10^{-8}$, with $c=1/3$ used at $\beta=0$.

For small $\beta$ the bracket is a small difference of numbers near 1, so an implementation should use the integral or its expansion there. Expanding the exponential,

$$1-c\simeq2\Big[\frac13-\frac{\beta^2}2\Big(\frac13-\frac15\Big)\Big]=\frac23-\frac{2\beta^2}{15},\qquad c-\frac13\simeq\frac{2\beta^2}{15}.$$

The first rise is therefore quartic in $B$:

$$p_S(\infty)\simeq\frac13+\frac38\Big(\frac2{15}\Big)^2\beta_1^2\beta_2^2=\frac13+\frac{B^4}{150\,\sigma_1^2\sigma_2^2}.$$

For large $\beta$, $D(x)\simeq1/(2x)$ makes the second term in the bracket $1/\beta^2$, so $1-c\simeq2/\beta^2$ to leading order. Dropping the product of two small quantities,

$$p_S(\infty)\simeq\frac14+\frac14\Big[1-\frac{2\sigma_1^2}{B^2}-\frac{2\sigma_2^2}{B^2}\Big]=\frac12-\frac{\sigma_1^2+\sigma_2^2}{2B^2}.$$

With $\sigma_1=0.20$ mT and $\sigma_2=0.15$ mT, the deficit at 2 mT is $(0.0400+0.0225)/8=0.0078$. The sampled pairs give 0.0077. The change from 1/3 to 1/2 is half complete, at $p_S=5/12$, when $B=0.525$ mT. This is more than twice either width, as the flat quartic start suggests.

The sampled zero-field value is 0.3343. For isotropic directions $(\mathbf n_1\cdot\mathbf n_2)^2$ has variance $1/5-1/9=4/45$, so the standard error of the mean is $\frac14\sqrt{4/45}/\sqrt{20000}=0.0005$. The difference from 1/3 is about two standard errors.

## Approach to the limits

At $B=0$, isotropy gives $\langle R\rangle=f\,\mathbb 1$. The trace of a rotation is $1+2\cos\omega t$, so $f=(1+2\langle\cos\omega t\rangle)/3$. With $x=\gamma\sigma t$ and the Gaussian distribution of $u=|\mathbf b|/\sigma$,

$$\langle\cos\omega t\rangle=\sqrt{\frac2\pi}\int_0^\infty u^2e^{-u^2/2}\cos(ux)\,du=-\frac{d^2}{dx^2}e^{-x^2/2}=(1-x^2)e^{-x^2/2}.$$

Therefore

$$p_S(t)=\frac14+\frac34f(x_1)f(x_2),\qquad f(x)=\frac{1+2(1-x^2)e^{-x^2/2}}3.$$

At 60 ns, $x_1=0.17609\times0.20\times60=2.11$ and $x_2=1.58$. These give $f(x_1)=0.086$ and $f(x_2)=0.046$, hence $p_S=0.25+0.75\times0.0040=0.253$. The near-visit to 1/4 occurs because the precessing parts then almost cancel the conserved parts. Once the precessing parts have dephased, $f\to1/3$ for each spin and $p_S$ rises to 1/3.

At high field, set both axes to $\hat{\mathbf z}$. The sum over rotation elements is

$$1+2\cos\omega_1t\cos\omega_2t+2\sin\omega_1t\sin\omega_2t=1+2\cos(\omega_1-\omega_2)t.$$

To leading order $\omega_1-\omega_2=\gamma(h_{1z}-h_{2z})$, which is Gaussian with variance $\gamma^2(\sigma_1^2+\sigma_2^2)$. Averaging gives

$$p_S(t)=\frac12+\frac12e^{-(x_1^2+x_2^2)/2}.$$

At 40 ns the exponent is $-(1.41^2+1.06^2)/2=-1.55$, so $p_S=0.606$. The sampled value at 5 mT is 0.607. The remaining times and fields are in the numerical output.

## Spin interactions within the pair

An exchange term $J\mathbf S_1\cdot\mathbf S_2$, with $J$ in field units, puts $T_0$ above $S$ by $J$. At high field the two states are coupled by a matrix element of magnitude $|\Delta|/2$, where $\Delta=h_{1z}-h_{2z}$. The peak transfer out of the singlet is $\Delta^2/(\Delta^2+J^2)$, and its time average is half of that:

$$\overline{p_S}=1-\frac12\frac{\Delta^2}{\Delta^2+J^2}=\frac12+\frac12\frac{J^2}{\Delta^2+J^2}.$$

Let $s=\sqrt{\sigma_1^2+\sigma_2^2}=0.25$ mT be the standard deviation of $\Delta$. For $0<J\ll s$, the last term is a narrow peak in $\Delta$ of area $\pi J/2$. Multiplying by the Gaussian density at $\Delta=0$, which is $1/(\sqrt{2\pi}\,s)$, gives

$$\langle\overline{p_S}\rangle-\frac12\simeq\sqrt{\frac\pi8}\,\frac Js.$$

The correction is linear in $J$ because pairs with nearly equal fields are blocked by even a weak coupling. For $J=0.02$ mT it predicts $0.627\times0.08=0.050$. Diagonalization at 5 mT gives a rise from 0.499 to 0.546, or 0.047. This is an average over unlimited time. The rise builds up over times of order $1/(\gamma J)=284$ ns, so it is still incomplete when hyperfine dephasing is over.

Dipolar coupling acts in the same way. For a pair axis along the field it is $d(\mathbf S_1\cdot\mathbf S_2-3S_{1z}S_{2z})$, with energy $d$ in $T_0$ and zero in $S$. Thus $d$ replaces $J$. For a pair axis at an angle $\theta$ to a high field, $d$ is multiplied by $(3\cos^2\theta-1)/2$, which vanishes near 55°, so the values given here for the parallel axis are the largest. At 5 nm separation $d=0.0149$ mT, the estimate is 0.037, and diagonalization gives a rise of 0.036.

The zero-field limit is less sensitive to these weak couplings: the same exchange raises it by 0.017 and the same dipolar coupling by 0.006. At $J=0.50$ mT the values are 0.77 at zero field and 0.92 at 5 mT, and neither limit is useful.

## Use for dangling bonds at a Si/SiO2 interface

The widths are rough round values for unresolved hyperfine broadening of dangling-bond pairs near a Si/SiO2 interface, the setting of near-zero-field magnetoresistance in MOS transistors. The results hold only for pairs born as singlets. If the two spins meet at random, the density matrix is $\mathbb 1/4$, which commutes with $H$, and without reactions $p_S=1/4$ at every field. The assumption of no spin interaction is also doubtful in real pairs, since recombination or tunnelling between two centres requires some overlap. At 3 nm, dipolar coupling along the field alone moves the 5 mT value from 0.50 to 0.64. The magnetic nuclei, $^{29}$Si, are also dilute, at roughly 5% of silicon atoms, so a Gaussian field is an approximation and the half-change field should be read as a scale. A measured current depends in addition on reaction rates and is not $p_S$ itself.

The other estimates use rough or chosen inputs, varied one at a time:

- **Strong central nucleus.** On one spin, first replace the random field by an isotropic coupling $A=10$ mT to one spin-1/2 nucleus, ignoring the nuclear Zeeman energy. At $B=0$ the electron correlation averages to 1/2, so $p_S=\frac14+\frac34\cdot\frac12\cdot\frac13=0.375$. In a real pair the weak random field of the other nuclei remains. The surviving half of the correlation belongs to the states in which electron and strong nucleus have total spin 1, and the weak field makes this total spin precess. Averaging over its isotropic directions leaves one third, so the correlation falls to 1/6 and $p_S=\frac14+\frac34\cdot\frac16\cdot\frac13=0.29$. At 5 mT half the states are static and half retain $B^2/(A^2+B^2)=0.2$, a mean of 0.6, so $p_S\simeq0.25+0.25\times0.6=0.40$. Pairs with one such centre have a share of 0.09. At zero field they shift the ensemble by $-0.004$ with the weak field kept, or by $+0.004$ with it replaced, which is the case the program computes. At 5 mT the shift is $-0.009$. The central coupling of a real dangling bond is axial rather than isotropic. With 9 mT across the axis and 15 mT along it, and the weak field kept, the zero-field value of such pairs stays at 0.29. For the axis along the field or at 55° to it, the 5 mT value falls to 0.35–0.36, a shift of about $-0.013$.
- **Moving nuclei.** Eight quantum nuclei per spin, with unequal couplings, give about 0.35 at zero field, averaged over either 300–700 ns or 5–10 μs, instead of 0.333. This small bath does not separate nuclear motion from the effect of having few nuclei. The shift also depends on the couplings, which here differ by at most a factor of 3. Over 300–700 ns, two nuclei per spin give about 0.43, three give about 0.39, and eight couplings spread geometrically over a factor of 20 give about 0.31. In a dilute bath dominated by a few nuclei, the zero-field value can therefore differ from 1/3 by several hundredths in either direction.
- **Anisotropic hyperfine widths.** Parallel axes with a width ratio of 1.7 raise the sampled zero-field value from 0.334 to 0.342.
- **Relaxation.** If each spin's correlation decays as $e^{-t/T_1}$ with $T_1=10$ μs, the excess over 1/4 falls by $1-e^{-0.1}=0.095$ of itself at 500 ns. The shifts are $-0.008$ at zero field and $-0.024$ at 5 mT.
- **Recombination.** A singlet lifetime of 5 μs, treated as a separate decay rate for each eigenstate, changes the singlet fraction of the survivors at 500 ns by about $-0.001$ at zero field and not at all, to four decimals, at 5 mT. This treatment omits the loss that occurs while the pair is still dephasing, which lowers the fraction further by an amount of order 0.001.

At 5 mT and 300 K the thermal polarization is $1.1\times10^{-5}$. A $g$ anisotropy of 0.008 tilts the precession axes apart by at most about $0.008/2.002=0.004$ rad, which costs less than about $4\times10^{-6}$ in $p_S$. Both are negligible beside the spin coupling. Before applying the value 1/2 to a device, one should therefore establish that the pairs are born as singlets and that exchange and dipolar coupling are far below 0.25 mT, the spread of the hyperfine field difference.

## Calculated quantities

```
gamma = 0.17609 rad/(ns mT)
hyperfine widths = 0.20, 0.15 mT
dephasing times 1/(gamma width) = 28.4, 37.9 ns
sampled pairs = 20000
Time course: t (ns), B=0 sampled, formula; B=5 mT sampled, formula
     0  1.0000 1.0000  1.0000 1.0000
    20  0.5863 0.5856  0.8396 0.8393
    40  0.2710 0.2695  0.6069 0.6061
    60  0.2537 0.2530  0.5188 0.5153
   100  0.3016 0.3005  0.4990 0.5000
   200  0.3357 0.3333  0.4954 0.5000
   500  0.3341 0.3333  0.5015 0.5000
Long-time singlet probability: B (mT), diagonalized, formula
  0.0  0.3343  0.3333
  0.1  0.3343  0.3340
  0.2  0.3420  0.3415
  0.5  0.4114  0.4112
  1.0  0.4711  0.4711
  deficit from 1/2 at 2 mT: 0.00768, asymptotic 0.00781
  2.0  0.4923  0.4923
  5.0  0.4987  0.4988
field of half change (p = 5/12) = 0.525 mT
only spin 1 has a hyperfine field, t=600 ns: B=0 0.501, B=5 mT 0.495
both spins share one field, t=600 ns: 1.000
NEGLECTED EFFECTS: long-time probability at B=0 and B=5 mT
  reference, none: 0.3343 0.4987
  dipolar, 3 nm along field (0.0688 mT): 0.3587 0.6398
  dipolar, 5 nm along field (0.0149 mT): 0.3405 0.5344
  dipolar, 10 nm along field (0.0019 mT): 0.3351 0.5034
  exchange J = 0.02 mT: 0.3509 0.5460
  exchange J = 0.10 mT: 0.4036 0.6870
  exchange J = 0.50 mT: 0.7653 0.9196
  parallel axial widths, ratio 1.7: B=0 0.3422
  8 moving nuclei per spin, B=0, mean over 300-700 ns: 0.3480
  8 moving nuclei per spin, B=0, mean over 5000-10000 ns: 0.3538
  one strong nucleus (10 mT), such pairs alone: 0.3750 0.3997
  their share 0.0896; shift of the mean: +0.0037 -0.0089
  relaxation, T1 = 10 us, at 500 ns, shift: -0.0079 -0.0237
  singlet recombination, lifetime 5 us, survivors at 500 ns: 0.3329 0.4987
  g anisotropy 0.008: loss at high field below 4.0e-06
  thermal polarization at 5 mT, 300 K: 1.1e-05
```
